# Photon Noise in a Resist After Gaussian Blur: a program that tests the result

```python
# Result under test: a planar Poisson pattern of density rho, blurred by a
# normalized Gaussian of per-axis standard deviation s, has relative local
# exposure variance 1/(4 pi s^2 rho).
# Symbols: rho = absorbed photons per nm^2, s = total blur in nm,
# t = film thickness in nm, m = mean acids per absorbed photon,
# a = electron displacement width, b = acid diffusion width, s^2 = a^2 + b^2.
# Simulations use a low density so that departures from Gaussian statistics show.
import numpy as np
from scipy import constants, integrate, ndimage, special, stats

rng = np.random.default_rng(71234)
pi = np.pi


def planar_variance(density, width):
    return 1 / (4 * pi * width**2 * density)


def gaussian(points, width):
    dim = points.shape[1]
    return np.exp(-np.sum(points**2, axis=1) / (2 * width**2)) / (
        2 * pi * width**2) ** (dim / 2)


def sample_origin(patterns, density, half_box, contribution):
    """Sum the contributions at the origin for independent Poisson patterns."""
    half_box = np.asarray(half_box, dtype=float)
    counts = rng.poisson(density * np.prod(2 * half_box), patterns)
    owner = np.repeat(np.arange(patterns), counts)
    points = rng.uniform(-1, 1, (len(owner), len(half_box))) * half_box
    return np.bincount(owner, weights=contribution(points), minlength=patterns)


def relative_variance(values):
    return np.var(values) / np.mean(values) ** 2


def lower_tail(density, width, fraction):
    """P(exposure < fraction * mean), by inversion of the characteristic function."""
    number = 2 * pi * width**2 * density
    step = 0.002
    theta = (np.arange(100000) + 0.5) * step
    sine_int, cosine_int = special.sici(theta)
    log_char = number * (cosine_int - np.euler_gamma - np.log(theta)
                         + 1j * sine_int)
    integrand = np.imag(np.exp(log_char - 1j * theta * fraction * number)) / theta
    return 0.5 - step * np.sum(integrand) / pi


def depth_factor(depth, thickness, width):
    """Variance over planar variance, for blur reflected at both film surfaces."""
    n = np.arange(1, 400)
    return 1 + 2 * np.sum(np.cos(n * pi * depth / thickness) ** 2
                          * np.exp(-(n * pi * width / thickness) ** 2))


# Example inputs: round, only roughly typical of an organic EUV resist
wavelength = 13.5       # nm
dose = 12.0             # mJ/cm^2, local value at the line edge
t = 40.0                # nm
absorption = 5.0        # 1/um
a, b = 3.0, 4.0         # nm
s = np.hypot(a, b)
m = 2.0
generator_density = 0.2  # molecules per nm^3
pitch, contrast = 36.0, 0.9
threshold = 0.8

photon_joule = constants.h * constants.c / (wavelength * 1e-9)
photon_ev = photon_joule / constants.e
incident = dose * 1e-3 / 1e14 / photon_joule
optical_depth = absorption * 1e-3 * t
absorbed_fraction = 1 - np.exp(-optical_depth)
rho = incident * absorbed_fraction
variance = planar_variance(rho, s)
skewness = 2 / (3 * s * np.sqrt(pi * rho))

# Kernel integrals from the definition
def kernel_power(power):
    return integrate.quad(lambda r: 2 * pi * r * (
        np.exp(-r**2 / (2 * s**2)) / (2 * pi * s**2)) ** power, 0, 12 * s)[0]

assert abs(kernel_power(1) - 1) < 1e-8
assert abs(kernel_power(2) * 4 * pi * s**2 - 1) < 1e-7
quad_skew = kernel_power(3) / (kernel_power(2) ** 1.5 * np.sqrt(rho))
assert abs(quad_skew / skewness - 1) < 1e-6

# Absorbed fraction from many thin layers, each removing its share of photons
layers = 200000
survival = (1 - optical_depth / layers) ** layers
assert abs((1 - survival) / absorbed_fraction - 1) < 1e-5

# Independent planar patterns: variance, skewness, tail and equivalent disc
test_rho = 0.02
patterns = 60000
box = [6 * s, 6 * s]
exposure = sample_origin(patterns, test_rho, box, lambda p: gaussian(p, s))
test_formula = planar_variance(test_rho, s)
test_simulated = relative_variance(exposure)
assert abs(np.mean(exposure) / test_rho - 1) < 0.01
assert abs(test_simulated / test_formula - 1) < 0.03
test_skew = 2 / (3 * s * np.sqrt(pi * test_rho))
simulated_skew = stats.skew(exposure)
assert abs(simulated_skew - test_skew) < 0.06
tail_formula = lower_tail(test_rho, s, 0.5)
tail_simulated = np.mean(exposure < 0.5 * test_rho)
tail_error = np.sqrt(tail_formula * (1 - tail_formula) / patterns)
assert abs(tail_simulated - tail_formula) < 5 * tail_error
disc_count = sample_origin(patterns, test_rho, box, lambda p: (
    np.sum(p**2, axis=1) < (2 * s) ** 2).astype(float))
disc_variance = relative_variance(disc_count)
assert abs(disc_variance / test_formula - 1) < 0.03

# Blurred maps: scaling with width and density, and spatial correlation
map_rows = []
for width, density in ((3, 0.05), (6, 0.02)):
    counts = rng.poisson(density, (2048, 2048)).astype(float)
    blurred = ndimage.gaussian_filter(counts, width, mode="wrap", truncate=7)
    map_variance = relative_variance(blurred)
    deviation = blurred - blurred.mean()
    correlation = np.mean(deviation * np.roll(deviation, 2 * width, axis=1)) \
        / np.mean(deviation**2)
    assert abs(map_variance / planar_variance(density, width) - 1) < 0.05
    assert abs(correlation - np.exp(-1)) < 0.04
    map_rows.append((width, density, map_variance,
                     planar_variance(density, width), correlation))

# Depth resolution: mode sum against the separate thick-film result
middle = depth_factor(t / 2, t, s)
surface = depth_factor(0, t, s)
thick_limit = t / (2 * np.sqrt(pi) * s)
assert abs(middle / thick_limit - 1) < 1e-5
assert abs(surface / (2 * thick_limit) - 1) < 1e-5
thin = depth_factor(0, s, s)
assert abs(thin - 1) < 1e-3
film_box = [5 * s, 5 * s, t / 2]
volume_density = 6e-4
film_exposure = sample_origin(40000, volume_density, film_box,
                              lambda p: gaussian(p, s))
film_ratio = relative_variance(film_exposure) / planar_variance(
    volume_density * t, s)
assert abs(film_ratio / middle - 1) < 0.05

# Random acid number and independent electron displacements
def acid_contribution(points):
    acids = rng.poisson(m, len(points))
    parent = np.repeat(np.arange(len(points)), acids)
    places = points[parent] + rng.normal(0, a, (len(parent), points.shape[1]))
    return np.bincount(parent, weights=gaussian(places, b),
                       minlength=len(points))

acid_factor = 1 + s**2 / (m * b**2)
combined_factor = thick_limit * (1 + s**3 / (m * b**3))
acid_planar = sample_origin(40000, test_rho, box, acid_contribution)
acid_ratio = relative_variance(acid_planar) / test_formula
assert abs(acid_ratio / acid_factor - 1) < 0.05
acid_film = sample_origin(40000, volume_density, film_box, acid_contribution)
combined_ratio = relative_variance(acid_film) / planar_variance(
    volume_density * t, s)
assert abs(combined_ratio / combined_factor - 1) < 0.06

# Sinusoidal image, sampled by random thinning at the edge and dark centre
k = 2 * pi / pitch
dark_factor = (1 - contrast * np.exp(-(k * s) ** 2 / 4)) / (
    1 - contrast * np.exp(-(k * s) ** 2 / 2)) ** 2

def image_ratio(phase):
    def thinned(points):
        chance = (1 + contrast * np.cos(k * points[:, 0] + phase)) / (1 + contrast)
        return gaussian(points, s) * (rng.random(len(points)) < chance)
    values = sample_origin(40000, test_rho * (1 + contrast), box, thinned)
    return relative_variance(values) / test_formula

edge_ratio, dark_ratio = image_ratio(pi / 2), image_ratio(pi)
assert abs(edge_ratio - 1) < 0.04
assert abs(dark_ratio / dark_factor - 1) < 0.05

# Depletion of acid generator molecules, tested by random hits.
# Here m is read as mean hits per absorbed photon; repeated hits on one
# molecule make no further acid, so fewer than m acids form per photon.
hits = m * rho / (t * generator_density)
converted = 1 - np.exp(-hits)
response = hits / np.expm1(hits)
sites = 2000000

def hit_fraction(mean_hits):
    targets = rng.integers(0, sites, int(mean_hits * sites))
    return np.count_nonzero(np.bincount(targets, minlength=sites)) / sites

assert abs(hit_fraction(hits) / converted - 1) < 0.01
simulated_response = np.log(hit_fraction(1.2 * hits) / hit_fraction(
    0.8 * hits)) / np.log(1.2 / 0.8)
assert abs(simulated_response / response - 1) < 0.02

# Attenuation: local absorption relative to the depth average
top = optical_depth / absorbed_fraction
bottom = top * np.exp(-optical_depth)
profile_mean = integrate.quad(lambda u: top * np.exp(-optical_depth * u), 0, 1)[0]
assert abs(profile_mean - 1) < 1e-10

sd = np.sqrt(variance)
combined_sd = np.sqrt(variance * combined_factor)
exact_tail = lower_tail(rho, s, threshold)
normal_tail = stats.norm.cdf((threshold - 1) / sd)
combined_tail = stats.norm.cdf((threshold - 1) / combined_sd)
assert 0 < exact_tail < normal_tail

print("EXAMPLE INPUTS (round, roughly typical)")
print(f"wavelength: {wavelength:.1f} nm")
print(f"local dose at line edge: {dose:.1f} mJ/cm2")
print(f"film thickness: {t:.1f} nm")
print(f"absorption coefficient: {absorption:.1f} 1/um")
print(f"electron width a, diffusion width b: {a:.1f}, {b:.1f} nm")
print(f"total blur s: {s:.1f} nm")
print(f"mean acids per absorbed photon: {m:.1f}")
print(f"acid generator density: {generator_density:.2f} 1/nm3")
print(f"image pitch: {pitch:.1f} nm; contrast V: {contrast:.2f}")
print("PLANAR RESULT")
print(f"photon energy: {photon_ev:.2f} eV")
print(f"incident photons: {incident:.3f} 1/nm2")
print(f"absorbed fraction: {absorbed_fraction:.4f}")
print(f"absorbed density rho: {rho:.4f} 1/nm2")
print(f"effective area 4 pi s^2: {4 * pi * s**2:.2f} nm2")
print(f"equivalent disc radius: {2 * s:.1f} nm")
print(f"absorbed photons in that area: {1 / variance:.1f}")
print(f"relative variance: {variance:.6f}")
print(f"relative standard deviation: {100 * sd:.2f} %")
print(f"skewness: {skewness:.4f}")
print(f"low-exposure threshold / mean: {threshold:.2f}")
print(f"probability below it, full distribution: {exact_tail:.3e}")
print(f"probability below it, Gaussian: {normal_tail:.3e}")
print("NEGLECTED EFFECTS (depth, acid and dark-centre factors multiply relative variance)")
print(f"depth-resolved, mid-film: {middle:.3f}; surface: {surface:.3f}")
print(f"surface factor if thickness equals s: {thin:.5f}")
print(f"random acids, planar: {acid_factor:.3f}")
print(f"random acids and depth, mid-film: {combined_factor:.3f}")
print(f"resulting standard deviation: {100 * combined_sd:.2f} %")
print(f"Gaussian probability below threshold then: {combined_tail:.3e}")
print(f"dark centre of image: {dark_factor:.3f}")
print(f"absorption / depth average, top: {top:.3f}; bottom: {bottom:.3f}")
print(f"expected hits per generator molecule: {hits:.3f}")
print(f"converted generator fraction: {converted:.3f}")
print(f"logarithmic response slope: {response:.3f}")
print("INDEPENDENT TESTS (simulation; formula)")
print(f"test density: {test_rho:.3f} 1/nm2; patterns: {patterns}")
print(f"relative variance: {test_simulated:.4f}; {test_formula:.4f}")
print(f"disc-count relative variance: {disc_variance:.4f}; {test_formula:.4f}")
print(f"skewness: {simulated_skew:.3f}; {test_skew:.3f}")
print(f"P(exposure < half mean): {tail_simulated:.4f}; {tail_formula:.4f}")
for width, density, found, expected, correlation in map_rows:
    print(f"map s={width} nm, rho={density:.2f} 1/nm2: {found:.4f}; {expected:.4f}")
    print(f"  correlation at 2s: {correlation:.3f}; {np.exp(-1):.3f}")
print(f"mid-film factor: {film_ratio:.3f}; {middle:.3f}")
print(f"planar acid factor: {acid_ratio:.3f}; {acid_factor:.3f}")
print(f"combined factor: {combined_ratio:.3f}; {combined_factor:.3f}")
print(f"image edge factor: {edge_ratio:.3f}; {1.0:.3f}")
print(f"dark-centre factor: {dark_ratio:.3f}; {dark_factor:.3f}")
print(f"depletion response slope: {simulated_response:.3f}; {response:.3f}")
print("finished without a failed check")
```

Printed output:

```
EXAMPLE INPUTS (round, roughly typical)
wavelength: 13.5 nm
local dose at line edge: 12.0 mJ/cm2
film thickness: 40.0 nm
absorption coefficient: 5.0 1/um
electron width a, diffusion width b: 3.0, 4.0 nm
total blur s: 5.0 nm
mean acids per absorbed photon: 2.0
acid generator density: 0.20 1/nm3
image pitch: 36.0 nm; contrast V: 0.90
PLANAR RESULT
photon energy: 91.84 eV
incident photons: 8.155 1/nm2
absorbed fraction: 0.1813
absorbed density rho: 1.4783 1/nm2
effective area 4 pi s^2: 314.16 nm2
equivalent disc radius: 10.0 nm
absorbed photons in that area: 464.4
relative variance: 0.002153
relative standard deviation: 4.64 %
skewness: 0.0619
low-exposure threshold / mean: 0.80
probability below it, full distribution: 3.195e-06
probability below it, Gaussian: 8.159e-06
NEGLECTED EFFECTS (depth, acid and dark-centre factors multiply relative variance)
depth-resolved, mid-film: 2.257; surface: 4.514
surface factor if thickness equals s: 1.00010
random acids, planar: 1.781
random acids and depth, mid-film: 4.461
resulting standard deviation: 9.80 %
Gaussian probability below threshold then: 2.064e-02
dark centre of image: 1.727
absorption / depth average, top: 1.103; bottom: 0.903
expected hits per generator molecule: 0.370
converted generator fraction: 0.309
logarithmic response slope: 0.827
INDEPENDENT TESTS (simulation; formula)
test density: 0.020 1/nm2; patterns: 60000
relative variance: 0.1595; 0.1592
disc-count relative variance: 0.1574; 0.1592
skewness: 0.520; 0.532
P(exposure < half mean): 0.0941; 0.0922
map s=3 nm, rho=0.05 1/nm2: 0.1763; 0.1768
  correlation at 2s: 0.369; 0.368
map s=6 nm, rho=0.02 1/nm2: 0.1102; 0.1105
  correlation at 2s: 0.367; 0.368
mid-film factor: 2.245; 2.257
planar acid factor: 1.779; 1.781
combined factor: 4.411; 4.461
image edge factor: 1.002; 1.000
dark-centre factor: 1.744; 1.727
depletion response slope: 0.827; 0.827
finished without a failed check
```
